ELECTRON TRANSFER BETWEEN TWO OXIDE TRAPS: THE RATE FROM THE ENERGY-GAP CORRELATION FUNCTION

Conventions. D is the donor state, with the electron on the first trap. A is the acceptor state, with the electron on the second. The nuclei move under H_D or H_A, and

H = |D⟩H_D⟨D| + |A⟩H_A⟨A| + V(|D⟩⟨A| + |A⟩⟨D|),

with V real and independent of the nuclear coordinates. β = 1/(k_B T). Angle brackets ⟨…⟩ denote the thermal average over ρ = e^(−βH_D)/Z_D. The energy gap is X = H_A − H_D, its mean is X̄ = ⟨X⟩, and δX = X − X̄. The free energy of reaction is ΔG = −k_B T ln(Z_A/Z_D). Time dependence of X is generated by H_D: X(t) = e^(iH_D t/ħ) X e^(−iH_D t/ħ).


PROBLEM 1. The rate as a time integral

The system starts in D with the nuclei in equilibrium. Find the transfer rate to second order in V, and express it through the gap.

Solution. To first order in V, an initial nuclear state ψ produces the acceptor component

ψ_A(t) = −(iV/ħ) ∫₀ᵗ dt₁ e^(−iH_A(t−t₁)/ħ) e^(−iH_D t₁/ħ) ψ.

Its squared norm, averaged over ρ, is the acceptor population. Since ρ commutes with H_D, the average depends on the time difference s alone:

P_A(t) = (V²/ħ²) ∫₋ₜᵗ ds (t − |s|) F(s),
F(s) = ⟨e^(iH_D s/ħ) e^(−iH_A s/ħ)⟩.

Differentiation gives dP_A/dt = (V²/ħ²) ∫₋ₜᵗ ds F(s). If F is integrable, this tends to a constant once t exceeds the decay time of F:

k = (V²/ħ²) ∫ dt F(t), with t from −∞ to ∞.

Cyclic invariance of the trace gives F(−t) = F(t)*, so k is real.

Now let U(t) = e^(iH_D t/ħ) e^(−iH_A t/ħ). Its derivative is dU/dt = −(i/ħ) X(t) U(t), with U(0) = 1. Hence, for t > 0,

F(t) = ⟨T exp[−(i/ħ) ∫₀ᵗ ds X(s)]⟩,

where T places later times to the left.


PROBLEM 2. The second cumulant

Let H_D be a set of harmonic oscillators and let X be linear in their coordinates. Evaluate F(t) in terms of C(t) = ⟨δX(t) δX(0)⟩.

Solution. The mean gap factors out as e^(−iX̄t/ħ). For the remainder, δX(s) is linear in coordinates and momenta, so the commutator [δX(s), δX(u)] is a number. The Magnus series then ends at its second term:

T exp[−(i/ħ)∫₀ᵗ ds δX(s)] = exp[−(i/ħ)B] · exp{−(1/2ħ²) ∫₀ᵗ ds ∫₀ˢ du [δX(s), δX(u)]},

with B = ∫₀ᵗ ds δX(s). For a linear form of zero mean in a harmonic thermal state, Bloch's theorem gives

⟨exp(−iB/ħ)⟩ = exp(−⟨B²⟩/2ħ²).

Write ⟨B²⟩ over the ordered region u < s:

⟨B²⟩ = ∫₀ᵗ ds ∫₀ˢ du ⟨δX(s)δX(u) + δX(u)δX(s)⟩.

In the sum of the two exponents the terms δX(u)δX(s) cancel and the terms δX(s)δX(u) double. Therefore

F(t) = exp[−iX̄t/ħ − g(t)],
g(t) = (1/ħ²) ∫₀ᵗ ds ∫₀ˢ du C(s−u) = (1/ħ²) ∫₀ᵗ dx (t − x) C(x).

The last form follows because the separation x = s − u occurs over a range of length t − x. No higher cumulant remains for this Gaussian gap. For another gap, the same expression is the truncation of ln F after its second cumulant.


PROBLEM 3. Mean gap and reorganization energy

Take mass-weighted coordinates, with

H_D = Σ_j (p_j² + ω_j² q_j²)/2, X = X̄ + Σ_j c_j q_j.

Define J(ω) = (π/2) Σ_j (c_j²/ω_j) δ(ω − ω_j) for ω > 0. Relate X̄ to ΔG.

Solution. Completing the square in H_A = H_D + X gives

H_A = Σ_j [p_j² + ω_j²(q_j + c_j/ω_j²)²]/2 + X̄ − λ,
λ = Σ_j c_j²/(2ω_j²).

The acceptor oscillators are displaced and keep their frequencies. Their partition function therefore differs from Z_D by the factor e^(−β(X̄−λ)), so

ΔG = X̄ − λ, or X̄ = ΔG + λ.

The definition of J turns the sum into

λ = (1/π) ∫₀^∞ dω J(ω)/ω.

This λ is the energy released on the acceptor surface between the donor minimum q_j = 0 and the acceptor minimum q_j = −c_j/ω_j².


PROBLEM 4. The line-shape function

Express g(t) through J(ω), and write the rate.

Solution. For one oscillator q(t) = q cos ωt + (p/ω) sin ωt. The thermal averages are ⟨q²⟩ = (ħ/2ω) coth(βħω/2) and ⟨pq⟩ = −iħ/2. Summing over modes with weights c_j² gives

C(t) = (ħ/π) ∫₀^∞ dω J(ω) [coth(βħω/2) cos ωt − i sin ωt].

The two time integrals needed in Problem 2 are

∫₀ᵗ dx (t−x) cos ωx = (1 − cos ωt)/ω²,
∫₀ᵗ dx (t−x) sin ωx = (ωt − sin ωt)/ω².

Hence

g(t) = (1/πħ) ∫₀^∞ dω [J(ω)/ω²] { coth(βħω/2)(1 − cos ωt) + i(sin ωt − ωt) },

k = (V²/ħ²) ∫ dt exp[−i(ΔG + λ)t/ħ − g(t)], with t from −∞ to ∞.

The formula for g also serves negative t, because it satisfies g(−t) = g(t)*, as F(−t) = F(t)* requires.

The term −iωt in g contributes −iλt/ħ. An equivalent form of the exponent is thus −iΔG t/ħ − h(t), where

h(t) = g(t) + iλt/ħ

has the bracket coth(βħω/2)(1 − cos ωt) + i sin ωt.


PROBLEM 5. J from classical dynamics

A classical trajectory on the donor surface at temperature T supplies C_cl(t) = ⟨δX(t)δX(0)⟩_cl. Find J(ω).

Solution. The classical averages are ⟨q²⟩ = k_B T/ω² and ⟨pq⟩ = 0. Therefore

C_cl(t) = Σ_j c_j² (k_B T/ω_j²) cos ω_j t = (2k_B T/π) ∫₀^∞ dω [J(ω)/ω] cos ωt.

Inverting the cosine transform, for integrable C_cl, gives

J(ω) = βω ∫₀^∞ dt C_cl(t) cos ωt.

At t = 0 the first relation becomes

C_cl(0) = 2λk_B T.

The variance of the classical gap thus fixes λ. The c_j and ω_j are the same in classical and quantum mechanics, so this J belongs in the quantum g(t) of the harmonic bath. If the trajectory comes from another bath, the formula selects the harmonic model with the same C_cl.


PROBLEM 6. Two checks: slow bath and detailed balance

(a) Lower all bath frequencies together at fixed λ and T. Find the limit of k.
(b) Find the ratio of backward to forward rate.

Solution. (a) Write J/ω² as (J/ω)(1/ω). As ω → 0,

(1/ω) coth(βħω/2)(1 − cos ωt) → t²/(βħ), (1/ω)(sin ωt − ωt) → 0.

The remaining integral of J/ω equals πλ, so g(t) → λk_B T t²/ħ². Taking the limit under the time integral leaves a Gaussian integral, with the Marcus result

k_M = (V²/ħ) √(π/(λk_B T)) exp[−(ΔG + λ)²/(4λk_B T)].

(b) Use the identity

coth(βħω/2) cos ωt − i sin ωt = cos(ωt + iβħω/2)/sinh(βħω/2).

Let F be analytic in the strip −βħ/2 ≤ Im t ≤ 0 and vanish at its far ends. The contour may then be moved to t = s − iβħ/2, with s real:

k = (V²/ħ²) e^(−βΔG/2) ∫ ds exp[−iΔG s/ħ − Q(s)],
Q(s) = (1/πħ) ∫₀^∞ dω [J(ω)/ω²] [coth(βħω/2) − cos ωs/sinh(βħω/2)].

Q is real and even, so the integral over s is even in ΔG. The backward transfer has the same frequencies and the same c_j², hence the same J, and its free energy of reaction is −ΔG. Consequently

k_back/k = e^(βΔG).


PROBLEM 7. A correlation function with a closed g(t)

Let C_cl(t) = σ²/(1 + t²/τ²). Find J and F.

Solution. The cosine transform of the Lorentzian is (π/2)τ e^(−ωτ). With βσ² = 2λ,

J(ω) = πλτ ω e^(−ωτ).

J is positive and has its maximum at ω = 1/τ. Define

a = λτ/ħ, κ = τ/(βħ), y = t/(βħ).

The imaginary part of h follows from ∫₀^∞ dω e^(−ωτ) sin ωt/ω = arctan(t/τ):

Im h = a arctan(t/τ).

For the real part, expand coth(βħω/2) = 1 + 2Σₙ e^(−nβħω), n = 1, 2, …, and use

∫₀^∞ dω e^(−bω)(1 − cos ωt)/ω = ½ ln(1 + t²/b²).

This integral is zero at t = 0, and its t-derivative is t/(b² + t²). The result is

Re h = a { ½ ln(1 + t²/τ²) + Σₙ ln[1 + y²/(n+κ)²] }.

Every term rises with |t|, so |F| = e^(−Re h) falls monotonically. The product formula of the gamma function gives

Σₙ ln[1 + y²/(n+κ)²] = 2 ln Γ(1+κ) − ln Γ(1+κ+iy) − ln Γ(1+κ−iy).

Also ½ ln(1 + t²/τ²) + i arctan(t/τ) = ln(1 + iy/κ). With Γ(1+κ+iy) = (κ+iy)Γ(κ+iy), the two parts combine into

F(t) = e^(−iβΔG y) [Γ(κ+iy) Γ(1+κ−iy) / (Γ(κ)Γ(1+κ))]^a.

The power is defined by a times the sum of the ln Γ terms, which are continuous and real at y = 0. The poles of the gamma functions lie outside the strip of Problem 6, and the bracket vanishes at its far ends. The shift y = u − i/2 yields

k = (V²β/ħ) e^(−βΔG/2) ∫ du cos(βΔG u) [ |Γ(κ+½+iu)|² / (Γ(κ)Γ(1+κ)) ]^a, with u from −∞ to ∞.


PROBLEM 8. Transfer between two traps in a gate oxide

A model gate oxide at 300 K contains an occupied trap D and an empty trap A. The classical gap fluctuates on the donor surface with the correlation function of Problem 7. The assumed parameters are a mean gap X̄ = 0.7 eV, a standard deviation σ = 0.23 eV, a correlation time τ = 20 fs and a coupling V = 0.1 meV. Find the forward and backward rates, and compare the forward rate with k_M. Then vary X̄ at fixed J.

Solution. Step 1: energies. The variance gives

λ = σ²/(2k_B T) = 1.02 eV,
ΔG = X̄ − λ = −0.323 eV.

Step 2: bath. The maximum of J lies at ħω = ħ/τ = 32.9 meV. This exceeds k_B T = 25.9 meV, so the bath modes at the maximum do not satisfy βħω ≪ 1. The dimensionless parameters are a = 31.1 and κ = 0.786.

Step 3: forward rate. The integral over u gives

k = 2.49 × 10⁶ s⁻¹.

The slow-bath formula, with the same λ, ΔG and V, gives

k_M = 1.61 × 10⁶ s⁻¹.

The ratio is k/k_M = 1.54. In this model the finite bath frequencies raise the rate.

Step 4: backward rate. Detailed balance gives

k_back = k e^(βΔG) = 9.28 s⁻¹.

Step 5: consistency of second order. At t = τ the magnitude of F has fallen to 2.5 × 10⁻¹¹, while kτ = 5.0 × 10⁻⁸. The population therefore reaches its linear growth law while P_A is still far below one.

Step 6: change of mean gap. Let an applied field add a constant to X and leave the c_j and ω_j unchanged. Then J and λ stay fixed, and ΔG shifts by the same constant as X̄. Two further assumed values of X̄ complete the table.

X̄ (eV) | ΔG (eV) | k (s⁻¹) | k/k_M
0.4 | −0.623 | 4.38 × 10⁷ | 1.20
0.7 | −0.323 | 2.49 × 10⁶ | 1.54
1.0 | −0.0231 | 2.25 × 10⁴ | 1.73

Over these three values the rate falls as the mean gap grows, and the ratio k/k_M rises. The same C_cl thus supplies λ through its initial value and the correction to the slow-bath rate through its time dependence.